# Square-root absorption edge averaged over Gaussian thermal gap fluctuations: a numerical check

```python
# RESULT UNDER TEST
# A square-root edge A*sqrt(E-G), averaged over a Gaussian gap G (mean E0,
# rms sigma), is A*sqrt(sigma)*F(x), with depth x=(E0-E)/sigma and
#   F(x) = exp(-x^2/4) D_{-3/2}(x)/(2 sqrt 2)
#        ~ exp(-x^2/2)/(2 sqrt 2 x^{3/2})  for large x.
# Its log-slope L=-dlnF/dx increases at every x, so no part is exponential.
# Local slope energy: E_U = sigma/L. Energies are in eV unless labelled.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import ive

# Chosen round parameters, rough regime of a soft lead-halide perovskite
mean_gap = 1.60
temperature = 300.0
phonon = 0.005
coupling = 0.008            # gap = mean_gap + coupling*(b + b^dagger)
amplitude = 5.0e4           # cm^-1 eV^-1/2
binding = 0.010             # exciton binding energy, used only for sizing
reduced_mass = 0.1          # electron masses, used only for sizing
bulk_modulus = 15e9         # Pa, used only for sizing
deformation = 2.0           # eV per unit dilatation, used only for sizing

kT = const.k * temperature / const.e
half_ratio = phonon / (2 * kT)
sigma = coupling / np.sqrt(np.tanh(half_ratio))


def gaussian_pdf(gap):
    z = (gap - mean_gap) / sigma
    return np.exp(-z * z / 2) / (sigma * np.sqrt(2 * np.pi))


def integrate(function, upper):
    return quad(function, 0, upper, epsabs=0, epsrel=1e-11, limit=400)[0]


def gap_average(edge, x, pdf=gaussian_pdf, reach=12.0):
    """Average edge(E-G) over gaps G<E; integration variable v=sqrt(E-G)."""
    energy = mean_gap - x * sigma
    upper = np.sqrt(max(-x, 0) * sigma + reach * sigma)
    return integrate(lambda v: 2 * v * edge(v * v) * pdf(energy - v * v), upper)


def averaged_root(x):
    return gap_average(np.sqrt, x)


def log_slope(function, x, h=0.01):
    return -(np.log(function(x + h)) - np.log(function(x - h))) / (2 * h)


def leading_tail(x):
    return np.sqrt(sigma) * np.exp(-x * x / 2) / (2 * np.sqrt(2) * x**1.5)


def mean_excess(x):
    """Mean of s for the weight sqrt(s) exp(-x s-s^2/2), with s=v^2."""
    upper = np.sqrt(max(-x, 0) + 12)
    weight = lambda v: 2 * v * v * np.exp(-x * v * v - v**4 / 2)
    return integrate(lambda v: v * v * weight(v), upper) / integrate(weight, upper)


# Thermal oscillator: explicit sum over eigenstates against a Gaussian
q = np.linspace(0, 10, 21)
previous = np.zeros_like(q)
state = np.pi**-0.25 * np.exp(-q * q / 2)
density = np.zeros_like(q)
for n in range(400):
    density += (1 - np.exp(-2 * half_ratio)) * np.exp(-2 * half_ratio * n) * state**2
    following = np.sqrt(2 / (n + 1)) * q * state - np.sqrt(n / (n + 1)) * previous
    previous, state = state, following
variance_q = (sigma / coupling)**2 / 2
expected = np.exp(-q * q / (2 * variance_q)) / np.sqrt(2 * np.pi * variance_q)
assert np.allclose(density, expected, rtol=1e-7, atol=0)

# Closed form against direct averaging over the gap
for x in (-2.0, 0.0, 1.0, 3.0, 6.0, 10.0):
    closed = float(mp.exp(-x * x / 4) * mp.pcfd(-1.5, x) / (2 * mp.sqrt(2)))
    assert abs(averaged_root(x) / (np.sqrt(sigma) * closed) - 1) < 1e-8

# Two-sided bound on the leading tail
for x in (1.0, 2.0, 4.0, 8.0, 16.0, 30.0):
    ratio = averaged_root(x) / leading_tail(x)
    assert 1 - 15 / (8 * x * x) < ratio < 1

# Slope and curvature: finite differences against the moment identities
for x in (-2.0, 0.0, 1.0, 3.0, 6.0):
    m = mean_excess(x)
    assert abs(log_slope(averaged_root, x) - (x + m)) < 1e-4
    h = 0.05
    logs = [np.log(averaged_root(x + d)) for d in (-h, 0, h)]
    curvature = -(logs[0] - 2 * logs[1] + logs[2]) / h**2
    assert abs(curvature - (m * (x + m) - 0.5)) < 5e-4
    assert 0 < curvature < 1
    if x > 0:
        assert 0 < m < 1.5 / x
assert abs(log_slope(averaged_root, 30.0) / 30 - 1) < 0.003

# Control: an exponential gap distribution gives an exponential tail
scale = sigma / np.sqrt(2)
laplace_pdf = lambda gap: np.exp(-abs(gap - mean_gap) / scale) / (2 * scale)
laplace_root = lambda x: gap_average(np.sqrt, x, laplace_pdf, 30.0)
for x in (1.0, 3.0, 5.0):
    formula = np.sqrt(np.pi * scale) / 4 * np.exp(-x * sigma / scale)
    assert abs(laplace_root(x) / formula - 1) < 1e-7


# Quantized phonons: weight of a transition that creates p net phonons
def phonon_weights(p, quantum):
    y = quantum / (2 * kT)
    huang_rhys = sigma**2 * np.tanh(y) / quantum**2
    z = huang_rhys / np.sinh(y)
    weights = np.exp(p * y - huang_rhys * np.tanh(y / 2)) * ive(np.abs(p), z)
    return weights, huang_rhys


def multiphonon_root(x, quantum):
    limit = int(12 * sigma / quantum)
    p = np.arange(-limit, limit + 1)
    weights, huang_rhys = phonon_weights(p, quantum)
    excess = -x * sigma + huang_rhys * quantum - p * quantum
    return np.sum(weights * np.sqrt(np.maximum(excess, 0)))


# Check those weights with explicit displaced-oscillator matrix elements
size = 280
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
huang_rhys = phonon_weights(np.array([0]), phonon)[1]
overlap = expm(np.sqrt(huang_rhys) * (lower.T - lower))**2
for p in (-12, -5, 0, 4, 11):
    n = np.arange(max(0, -p), 180)
    population = (1 - np.exp(-2 * half_ratio)) * np.exp(-2 * half_ratio * n)
    direct = np.sum(population * overlap[n + p, n])
    assert abs(direct / phonon_weights(np.array([p]), phonon)[0][0] - 1) < 1e-6

depths = (1.0, 2.0, 3.0, 4.0, 5.0)
error = lambda w: max(abs(np.log(multiphonon_root(x, w) / averaged_root(x)))
                      for x in depths)
coarse_error, fine_error = error(phonon), error(phonon / 10)
assert fine_error < 0.03 and fine_error < coarse_error / 3


# Electron-hole attraction: Elliott edge with bound lines and continuum
def elliott_root(x, rydberg=binding):
    continuum = lambda w: (2 * np.pi * np.sqrt(rydberg)
                           / -np.expm1(-2 * np.pi * np.sqrt(rydberg / w)))
    n = np.arange(1, 101)
    gaps = mean_gap - x * sigma + rydberg / n**2
    lines = np.sum(4 * np.pi * rydberg**1.5 / n**3 * gaussian_pdf(gaps))
    return gap_average(continuum, x) + lines


assert abs(elliott_root(2.0, 1e-9) / averaged_root(2.0) - 1) < 0.01
elliott_slopes = [log_slope(elliott_root, x) for x in (1.0, 3.0, 5.0, 30.0)]
assert np.all(np.diff(elliott_slopes) > 0)
assert abs(elliott_slopes[-1] / 30 - 1) < 0.03

# Straight-line fit to a short window, then extrapolation
window = np.linspace(1, 2, 21)
log_alpha = np.log([amplitude * averaged_root(x) for x in window])
slope, offset = np.polyfit(window, log_alpha, 1)
misfit = np.max(np.abs(log_alpha - slope * window - offset))
overestimate = np.exp(slope * 5 + offset) / (amplitude * averaged_root(5.0))
assert misfit < 0.1 and overestimate > 10

# Region size where confinement in a hard-wall cube costs sigma
mass = reduced_mass * const.m_e
side = np.pi * const.hbar * np.sqrt(3 / (2 * mass * sigma * const.e))
strain_rms = np.sqrt(const.k * temperature / (bulk_modulus * side**3))

print(f"mean gap E0 = {mean_gap:.2f} eV; T = {temperature:.0f} K")
print(f"thermal energy kT = {1e3*kT:.2f} meV")
print(f"phonon energy = {1e3*phonon:.1f} meV; coupling g = {1e3*coupling:.1f} meV")
print(f"amplitude A = {amplitude:.1e} cm^-1 eV^-1/2")
print(f"gap rms sigma = {1e3*sigma:.2f} meV")
print(f"high-T estimate of sigma = {1e3*coupling*np.sqrt(2*kT/phonon):.2f} meV")
print(f"alpha at E=E0: {amplitude*averaged_root(0.0):.1f} cm^-1")
print("x | depth meV | alpha cm^-1 | alpha/leading | E_U meV | sigma^2/depth meV")
for x in depths:
    value = averaged_root(x)
    print(f"{x:.0f} | {1e3*x*sigma:.1f} | {amplitude*value:.3e} | "
          f"{value/leading_tail(x):.4f} | {1e3*sigma/log_slope(averaged_root, x):.2f}"
          f" | {1e3*sigma/x:.2f}")
for x in (5.0, 30.0):
    exponent_ratio = -2 * np.log(averaged_root(x) / np.sqrt(sigma)) / x**2
    print(f"-2 ln F/x^2 at x={x:.0f}: {exponent_ratio:.4f}")
print(f"fit x=1..2: slope energy = {-1e3*sigma/slope:.2f} meV")
print(f"fit x=1..2: largest misfit in ln alpha = {misfit:.4f}")
print(f"fit extrapolated to x=5: too large by factor {overestimate:.1f}")
print(f"exponential-gap control: E_U = {1e3*sigma/log_slope(laplace_root, 1.0):.2f}"
      f" meV at x=1, {1e3*sigma/log_slope(laplace_root, 5.0):.2f} meV at x=5")
print(f"Huang-Rhys factor = {huang_rhys:.3f}")
for x in depths:
    print(f"x={x:.0f}: multiphonon/frozen = "
          f"{multiphonon_root(x, phonon)/averaged_root(x):.3f}; "
          f"excitonic/free = {elliott_root(x)/averaged_root(x):.2f}")
print(f"largest |ln ratio| of the five x, phonon {1e3*phonon:.1f} meV: {coarse_error:.4f}")
print(f"largest |ln ratio| of the five x, phonon {1e2*phonon:.1f} meV, same sigma: {fine_error:.4f}")
print(f"exciton binding for sizing = {1e3*binding:.1f} meV")
for x, L in zip((1, 3, 5), elliott_slopes):
    print(f"excitonic E_U at x={x}: {1e3*sigma/L:.2f} meV")
print(f"1/E factor at x=5, relative to E0: {mean_gap/(mean_gap-5*sigma):.3f}")
print(f"sizing inputs: reduced mass {reduced_mass:.2f} m_e, "
      f"bulk modulus {bulk_modulus/1e9:.0f} GPa")
print(f"sizing input: deformation potential {deformation:.1f} eV")
print(f"cube side where confinement costs sigma = {side*1e9:.1f} nm")
print(f"gap rms from dilatation of that cube = {1e3*deformation*strain_rms:.3f} meV")
print("tests ok")
```

Output:

```
mean gap E0 = 1.60 eV; T = 300 K
thermal energy kT = 25.85 meV
phonon energy = 5.0 meV; coupling g = 8.0 meV
amplitude A = 5.0e+04 cm^-1 eV^-1/2
gap rms sigma = 25.77 meV
high-T estimate of sigma = 25.73 meV
alpha at E=E0: 3299.3 cm^-1
x | depth meV | alpha cm^-1 | alpha/leading | E_U meV | sigma^2/depth meV
1 | 25.8 | 8.359e+02 | 0.4857 | 14.92 | 25.77
2 | 51.5 | 1.002e+02 | 0.7377 | 10.17 | 12.88
3 | 77.3 | 5.151e+00 | 0.8492 | 7.55 | 8.59
4 | 103.1 | 1.076e-01 | 0.9043 | 5.95 | 6.44
5 | 128.8 | 8.840e-04 | 0.9346 | 4.88 | 5.15
-2 ln F/x^2 at x=5: 1.2817
-2 ln F/x^2 at x=30: 1.0137
fit x=1..2: slope energy = 12.15 meV
fit x=1..2: largest misfit in ln alpha = 0.0646
fit extrapolated to x=5: too large by factor 208.8
exponential-gap control: E_U = 18.22 meV at x=1, 18.22 meV at x=5
Huang-Rhys factor = 2.560
x=1: multiphonon/frozen = 1.009; excitonic/free = 17.19
x=2: multiphonon/frozen = 1.022; excitonic/free = 36.72
x=3: multiphonon/frozen = 1.052; excitonic/free = 75.84
x=4: multiphonon/frozen = 1.023; excitonic/free = 150.30
x=5: multiphonon/frozen = 1.462; excitonic/free = 286.97
largest |ln ratio| of the five x, phonon 5.0 meV: 0.3801
largest |ln ratio| of the five x, phonon 0.5 meV, same sigma: 0.0029
exciton binding for sizing = 10.0 meV
excitonic E_U at x=1: 26.80 meV
excitonic E_U at x=3: 9.52 meV
excitonic E_U at x=5: 5.55 meV
1/E factor at x=5, relative to E0: 1.088
sizing inputs: reduced mass 0.10 m_e, bulk modulus 15 GPa
sizing input: deformation potential 2.0 eV
cube side where confinement costs sigma = 20.9 nm
gap rms from dilatation of that cube = 0.347 meV
tests ok
```
